# Charge-exchange path of O$_2^+$ from drift data

**Data** (made up for the exercise, rounded). O$_2^+$ ions, charge $e$, mass $M$ = 32.0 amu, drift through O$_2$ in a cathode fall. Gas pressure $P$ = 100 Pa, temperature $T$ = 300 K. Drift speeds $v_i$ at four points with local fields $E_i$:

| $E_i$ (V/cm) | $v_i$ (m/s) |
|---|---|
| 200 | 1780 |
| 400 | 2440 |
| 600 | 3050 |
| 800 | 3480 |

Standard errors:

- each $v_i$, independently: $s_v$ = 2 %
- one scale factor common to all $E_i$: $s_E$ = 3 %
- pressure: $s_P$ = 1 %; temperature: $s_T$ = 1 %

**Find** the mean free path $\lambda$ and cross-section $\sigma$ for resonant charge exchange, with errors.

## Model

Premises:

- Steady state; field uniform over many $\lambda$; no ionisation source on that scale.
- Charge exchange is the sole collision process; $\sigma$ is independent of speed.
- Cold gas, $k_BT\ll eE\lambda$: each new ion starts at rest.

Let $v$ be the velocity along the field. For $v>0$, acceleration balances loss at rate $v/\lambda$:

$$\frac{eE}{M}\frac{df}{dv}=-\frac{v}{\lambda}f .$$

With $w^2=eE\lambda/M$ and unit normalisation,

$$f(v)=\sqrt{\frac{2}{\pi}}\,\frac1w\,e^{-v^2/2w^2},\quad v>0;\qquad f=0,\quad v<0 .$$

The rebirth rate at $v=0$ equals the total loss rate: $(eE/M)f(0^+)=\int_0^\infty (v/\lambda)f\,dv$.

Moments:

$$v_d=\langle v\rangle=\sqrt{\frac{2eE\lambda}{\pi M}},\qquad \langle\varepsilon\rangle=\tfrac12M\langle v^2\rangle=\tfrac12eE\lambda .$$

Hence the mobility $v_d/E\propto E^{-1/2}$.

## Check the exponent first

Fit $\ln v_i=\text{const}+\beta x_i$, with $x_i=\ln(E_i/E_1)$ and $S=\sum(x_i-\bar x)^2$:

$$\beta=\frac1S\sum(x_i-\bar x)\ln v_i,\qquad s_\beta=\frac{s_v}{\sqrt S}.$$

The error follows because $\beta$ is linear in the $\ln v_i$. A common field factor shifts all $\ln E_i$ equally and leaves $\beta$ unchanged.

Result: $\beta$ = 0.487 ± 0.019. The model's $1/2$ lies within one standard error.

## Invert

Each reading gives

$$\lambda_i=\frac{\pi M v_i^2}{2eE_i}.$$

In order: 82.5, 77.5, 80.8, 78.9 µm.

Equal fractional errors in $v_i$ give equal weights in $\ln\lambda_i$, so least squares yields the geometric mean:

$$\lambda=(\lambda_1\lambda_2\lambda_3\lambda_4)^{1/4},\qquad \sigma=\frac{k_BT}{P\lambda},$$

using the ideal-gas density $P/k_BT$.

## Carry the errors through

To first order, with fractional errors $\delta_i$ in $v_i$ and $\delta_E$ in the field scale,

$$\delta\ln\lambda=\tfrac12\sum_{i=1}^4\delta_i-\delta_E .$$

Independent errors add in quadrature:

$$\left(\frac{s_\lambda}{\lambda}\right)^2=s_v^2+s_E^2,\qquad
\left(\frac{s_\sigma}{\sigma}\right)^2=s_v^2+s_E^2+s_P^2+s_T^2 .$$

The first term is $4\times(s_v/2)^2\times 2^2/4$, i.e. four readings of weight $1/2$ each.

**Answer**

- $\lambda$ = 79.9 ± 2.9 µm
- $\sigma$ = 0.518 ± 0.020 nm²

The field scale contributes more to both errors than the speeds do. More readings with the same scale factor do not reduce its share.

## Consequences

- Cold-gas premise: at the lowest field $k_BT/(eE_1\lambda)$ = 0.016, consistent with $k_BT\ll eE\lambda$.
- Mean ion energy at the highest field: $\tfrac12eE_4\lambda$ = 3.20 ± 0.06 eV. The field-scale error cancels in $E_4\lambda$, which leaves the fractional error $s_v$.